# Symmetry filtering and tunnel magnetoresistance in a model of Fe/MgO/Fe

## What fails if the barrier is blind to symmetry

Suppose a tunnel barrier couples every incoming channel equally strongly to every outgoing one. In the model below, the metal has four open majority channels and three open minority channels near zero in-plane wavevector. With the magnetizations parallel (P), the conductance is proportional to $4^2+3^2=25$. With them antiparallel (AP), it is proportional to $2\cdot4\cdot3=24$. The magnetoresistance

$$\mathrm{TMR}=\frac{G_P}{G_{AP}}-1$$

would then be $1/24$, about 4 %. The same model with its real barrier gives about 1600 %. Counting states in the metal misses the effect, because the barrier selects states by their symmetry.

This is tunnel magnetoresistance, which is distinct from the giant magnetoresistance of metallic multilayers. In the model below, the barrier's slowest evanescent state is fed by majority electrons alone, but this holds strictly just at in-plane wavevector $\mathbf k=0$. What happens away from $\mathbf k=0$ sets the size of the TMR.

## The model

Each site of a cubic lattice carries five effective orbitals: $s$ and $z$ (symmetry $\Delta_1$), $x$ and $y$ ($\Delta_5$), and $xy$ ($\Delta_{2'}$). They stand for symmetry classes and are not the true orbitals of Fe. Energies are in eV from the Fermi level, and $\mathbf k$ is in units of the inverse layer spacing. Spin is conserved, and $\mathbf k$ is conserved because the interfaces are perfect.

Within a layer, orbital $a$ has energy $\varepsilon_a+2p_a(\cos k_x-1)+2r_a(\cos k_y-1)$. The other elements are

$$H_{s,x}=2iv\sin k_x,\quad H_{s,y}=2iv\sin k_y,\quad H_{x,xy}=2iu\sin k_y,\quad H_{y,xy}=2iu\sin k_x .$$

The matrix $H_1$ hops from layer $n+1$ to layer $n$. It has diagonal elements $t_a$, and $(H_1)_{sz}=v=-(H_1)_{zs}$. A Bloch factor $e^{iq}$ per layer therefore gives diagonal energies $\varepsilon_a+2t_a\cos q$ and $H_{sz}=v(e^{iq}-e^{-iq})=2iv\sin q$.

| eV | $s$ | $z$ | $x,y$ | $xy$ |
|---|---|---|---|---|
| barrier $\varepsilon$ | 6 | −5.2 | −4.6 | 10.4 |
| barrier $t$ | −1 | 0.6 | 0.3 | −0.2 |
| barrier $p,r$ | −1 | 0.3 | 0.6 / 0.3 | −0.3 |
| metal $\varepsilon$ | 2 | 10 | 0 | 0 |
| metal $t$ | −1 | 0.5 | −0.8 | −0.7 |
| metal $p,r$ | −1 | 0.3 | 0.3 / 0.1 | −0.2 |

For $x,y$ the two in-plane values apply along and across the orbital's own axis. The couplings are $v=1.5$, $u=0.5$ in the barrier and $v=0.5$, $u=0.3$ in the metal. Exchange shifts all metal levels by −1 eV (majority) or +1 eV (minority). The hopping across an interface is the mean of the two $H_1$.

## First contribution: the barrier's decay constants

At $\mathbf k=0$ every sine in the layer Hamiltonian vanishes, so the three symmetry classes separate. Inside the gap put $q=i\kappa$ and $C=\cosh\kappa$. Then $\cos q=C$ and $\sin^2q=1-C^2$. For $\Delta_1$ at $E=0$, the vanishing determinant of the $s,z$ block reads

$$(\varepsilon_s+2t_sC)(\varepsilon_z+2t_zC)=H_{sz}H_{zs}=4v^2(1-C^2).$$

With the numbers inserted,

$$(6-2C)(-5.2+1.2C)=9(1-C^2)\;\Rightarrow\;6.6C^2+17.6C-40.2=0 .$$

The root of smallest magnitude is $C=1.472$, so $\kappa_1=0.937$ per layer. The $\Delta_5$ block has one orbital of each kind, hence $-4.6+0.6C=0$, $C=7.67$ and $\kappa_5=2.726$. For $\Delta_{2'}$, $10.4-0.4C=0$ gives $\kappa_{2'}=3.951$.

Two causes make $\Delta_1$ slowest, and they can be weighed by removing the $s$–$z$ link with all else fixed. The equation then factorizes. Its smaller root is $C=3$, or $\kappa=1.763$.

- The $s$ and $\Delta_5$ band edges, at $6-2=4$ and $-4.6+0.6=-4$ eV, are equally far from the Fermi level. The larger hopping of $s$ along the current therefore accounts for $2.726-1.763=0.963$ per layer.
- The link, which joins the conduction and valence bands into one evanescent band, accounts for $1.763-0.937=0.826$ per layer.

Transmission falls as $e^{-2\kappa N}$. Over $N=6$ layers these two contributions are worth factors of about $1\times10^5$ and $2\times10^4$.

## Second contribution: which lead feeds the slow state

Let $\Sigma$ be the self-energy that replaces a lead, and $\Gamma=i(\Sigma-\Sigma^\dagger)$. With $\mathcal G$ the Green's function between the two end layers,

$$T=\mathrm{Tr}\,[\Gamma_L\,\mathcal G\,\Gamma_R\,\mathcal G^\dagger].$$

For the right lead, outgoing or decaying solutions obey $\psi_{n+1}=F\psi_n$, so $\Sigma_R=H_1F$ and

$$\psi_n^\dagger\Gamma_R\psi_n=-2\,\mathrm{Im}\,(\psi_n^\dagger H_1\psi_{n+1}).$$

The right side is the current into the lead, up to a factor $1/\hbar$. It is the same at every layer. If a symmetry block has decaying solutions only, the current vanishes far away and therefore everywhere, so $\Gamma_R=0$ in that block. The left lead follows by reflection.

At $\mathbf k=0$ the $\Delta_1$ band runs from −1 to 3 eV for majority and from 1 to 5 eV for minority. The Fermi level cuts only the first. The $\Delta_5$ band crosses it for both spins. A minority lead thus has $\Gamma=0$ in the $\Delta_1$ block, and an antiparallel junction must use $\Delta_5$ or a faster-decaying state.

For six layers the transmissions at $\mathbf k=0$ are $2.8\times10^{-5}$ (majority to majority) and $2.0\times10^{-15}$ (majority to minority), a ratio of $1.4\times10^{10}$. The difference in decay supplies $e^{12(2.726-0.937)}\approx2.1\times10^9$. The remaining factor of about 6.5 combines the matching of the states at the interfaces with the presence of two equal $\Delta_5$ channels, which halves the ratio.

A control isolates the role of the lead. Lower only the minority $s$ level by 2 eV, to its majority value, and keep the barrier and all other exchange shifts. The TMR summed over all $\mathbf k$ drops from 1609 % to 1.4 % (on a coarser $\mathbf k$ mesh; the converged starting value is 1615 %). In this model the filter needs the exchange splitting of the $\Delta_1$ band; splitting the other bands does not replace it.

## Third contribution: leakage away from $\mathbf k=0$

In a thick barrier the slowest state dominates, and $\mathcal G\approx e^{-\kappa N}\alpha\beta_R^\dagger$, where the vectors $\alpha$ and $\beta_R$ belong to the two ends. Inserting this into the trace gives

$$T_{\sigma\sigma'}\approx A_\sigma(\mathbf k)A_{\sigma'}(\mathbf k)\,e^{-2\kappa(\mathbf k)N},\qquad A=\alpha^\dagger\Gamma\alpha\ge0 .$$

The junction's mirror symmetry makes $A_\sigma$ the same function on both sides. Round trips through the barrier, of relative order $e^{-2\kappa N}$, are dropped.

For minority electrons $A(0)=0$. Since $A$ is smooth and never negative, $\mathbf k=0$ is a minimum and there is no linear term. The coupling $2iv\sin k_x$ mixes $s$ into $x$ with an amplitude linear in $k$, so a quadratic term appears. A rotation by 90° takes $(k_x,k_y)$ to $(-k_y,k_x)$; this forces equal coefficients of $k_x^2$ and $k_y^2$ and forbids $k_xk_y$. Hence $A_{\min}\propto k^2$, and

$$T_{\rm maj,min}\propto k^2,\qquad T_{\rm min,min}\propto k^4,$$

apart from the common decay factor. Comparing $k=0.01$ with $0.02$ at twelve layers gives powers of 1.995 and 3.994. Define $c=T_{\rm maj,min}/(k^2T_{\rm maj,maj})$ at small $k$; its computed value is 0.233.

The decay constant also grows, $2\kappa(k)=2\kappa_1+\beta k^2$. To find $\beta$, eliminate $x$ and $y$ at $E=0$. With $h_x=-4.6+0.6C=-3.717$, this adds $4v^2k^2/(-h_x)$ to the $s$ energy. The in-plane term adds $-p_sk^2=k^2$ to $s$ and $-p_zk^2=-0.3k^2$ to $z$. Write $S=6-2C=3.056$ and $Z=-5.2+1.2C=-3.434$. The $\Delta_1$ equation becomes

$$(S+3.421k^2)(Z-0.3k^2)=9(1-C^2),\qquad 3.421=1+\frac{9}{3.717}.$$

Differentiating with respect to $k^2$, with $dS=-2\,dC$ and $dZ=1.2\,dC$,

$$3.421Z-0.3S+(-2Z+1.2S+18C)\frac{dC}{dk^2}=0
\;\Rightarrow\;\frac{dC}{dk^2}=\frac{12.66}{37.03}=0.342 .$$

Since $dC=\sinh\kappa\,d\kappa$ and $\sinh\kappa_1=1.080$, $\beta=2(0.342)/1.080=0.633$. Without the $x,y$ admixture the numerator would be $3.434+0.917=4.35$ and $\beta$ would be 0.22, so the admixture supplies about two thirds of $\beta$.

## Weighing the leakage in a thick barrier

For large $N$ the factor $e^{-\beta Nk^2}$ confines the current to small $k$. With $\int d^2k\,e^{-\beta Nk^2}=\pi/(\beta N)$ and $\int d^2k\,k^2e^{-\beta Nk^2}=\pi/(\beta N)^2$,

$$\frac{G_{AP}}{G_P}\to\frac{2c}{\beta N}.$$

The 2 counts the two antiparallel spin channels. The minority–minority part of $G_P$ is smaller by a factor of order $1/N^2$. The TMR thus grows linearly with thickness, although the contrast at $\mathbf k=0$ grows exponentially.

The formula gives $NG_{AP}/G_P\to0.736$. Direct sums over $\mathbf k$ give 0.692 at 80 layers and 0.713 at 160. Removing a correction proportional to $1/N$ yields 0.734. Such thick barriers carry no useful current; they serve to test the limit.

At six layers the leading term alone predicts a TMR of $6/0.736-1\approx7.2$, or 720 %, less than half the computed 1615 %. A two-point fit to the thick cases gives $NG_{AP}/G_P=0.734(1-4.57/N)$. Expanding the inverse to first order in $4.57/N$ gives $\mathrm{TMR}\approx1.36N+5.2$. That is 1340 % at six layers and 2160 % at twelve, against computed values of 1615 % and 2295 %. The fit absorbs higher orders in $1/N$: for barriers of up to 1280 layers the coefficient tends to about 5.1, so the true asymptote is near $1.36N+5.9$, or about 1410 % and 2220 %. At six layers, however, $4.57/N=0.76$ is not small, and the same form without the expansion would give about 3300 %. The rough agreement there is therefore no test of the law. In this model, barriers of realistic thickness lie before the asymptotic regime.

The law also needs lead channels that stay open at small $k$. Here the majority $x$ energy is $-1-1.6\cos q$. The $s$ energy is $1-2\cos q$, lowered by at most about 0.13 eV by the metal's $s$–$z$ link. The two differ by at least 1.6 eV and do not cross.

If the sign of the metal's $\Delta_5$ hopping were reversed, the $x$ energy would be $E=-1+1.6c$ with $c=\cos q$. Inserting it in the metal's $\Delta_1$ condition $(1-2c-E)(9+c-E)=1-c^2$ gives $(2-3.6c)(10-0.6c)=1-c^2$, so $c=0.535$. The bands would cross there, at −0.14 eV, with opposite velocities. Their coupling, of size $k$ in eV, would open a gap that reaches the Fermi level near $k=0.14$. The law would then require $1/(\beta N)\ll0.14^2$, or $N$ well above 80.

## The six-layer junction

The barrier is 1.26 nm thick. Averaged over all $\mathbf k$, the transmissions are $4.41\times10^{-7}$ (majority–majority), $1.29\times10^{-8}$ (majority–minority) and $8.4\times10^{-10}$ (minority–minority). Thus

$$\frac{G_P}{G_{AP}}=\frac{4.41\times10^{-7}+0.008\times10^{-7}}{2(1.29\times10^{-8})}\approx17,$$

which is a TMR of about 1600 %. Dividing $h/e^2$ times the cell area $(0.21\ \text{nm})^2$ by the mean transmission gives resistance–area products of $2.6\times10^3$ (P) and $4.4\times10^4\ \Omega\,\mu\text{m}^2$ (AP).

## Weighing what was left out

Four effects were computed for this junction, each compared with the same $\mathbf k$ mesh without it. These meshes are coarse: the reference values 1609 % and 1639 % differ from the converged 1615 % by 6 and 24 points.

- Thermal smearing at 300 K: 1613 % against 1609 %. Most of this difference is mesh error; a finer mesh gives 1616 % against 1614 %.
- A bias of 0.2 V with a linear potential drop: 1624 % against 1609 %, and 1623 % against 1614 % on a finer mesh.
- An effective spin–orbit coupling of 0.06 eV in the metal, joining $s$ to $x$ and $y$, with the magnetization along the current: 1614 % against 1639 %, and 1591 % against 1616 % on a finer mesh. With the magnetization in the plane the drop is about 3 %.
- A +1 eV shift of one interface site in four, in an ordered pattern: 1640 % against 1609 %. A shift of −1 eV gives 1663 %.

All are changes of about 3 % or less of the TMR. The bias and the site shift raise it slightly in this model, whereas in measured junctions the TMR falls with bias. The ordered pattern sets no bound on random disorder.

Misaligned moments matter far more. In the factorized regime each lead acts on spin as $\tfrac12(A_\uparrow+A_\downarrow)+\tfrac12(A_\uparrow-A_\downarrow)\,\mathbf n\cdot\boldsymbol\sigma$, with $\mathbf n$ its magnetization direction. The spin trace of the product for two leads at angle $\theta$ gives

$$G(\theta)=\tfrac12(G_P+G_{AP})+\tfrac12(G_P-G_{AP})\cos\theta .$$

At 60° a full spin-dependent calculation and this law both give a mean transmission of $3.371\times10^{-7}$. If independent fluctuations reduce each interface moment to 0.9 of its full value, a rough figure, the mean of $\cos\theta$ becomes $\pm0.81$. In units of $G_{AP}$, half the sum is 9.05 and half the difference is 8.05, so

$$\mathrm{TMR}=\frac{9.05+0.81(8.05)}{9.05-0.81(8.05)}-1\approx5.2 ,$$

or 515 %. This treats each fluctuation as a static rotation of the whole lead.

Beside real Fe/MgO/Fe, the barrier's layer spacing, its gap of 8 eV and the exchange splitting of 2 eV are roughly typical; the layers of Fe itself lie closer together. The TMR is far above measured room-temperature values, which are roughly 200 to 400 %, and the resistance–area product is far above that of devices with barriers near 1 nm, roughly 10 $\Omega\,\mu\text{m}^2$. Real junctions break the assumption of perfectly aligned interface moments, which by the estimate above takes 1609 % down to 515 %. Random defects, inelastic scattering and the true $d$ bands of Fe are not sized here. The model illustrates how symmetry filtering works. It does not show how much of the TMR of a real junction comes from it, and it does not predict device values. The numerical output lists the other thicknesses.

## Calculated quantities

```
layer spacing 0.21 nm; barrier 6 layers = 1.26 nm
barrier valence top -4.00 eV, conduction bottom 4.00 eV
barrier conduction mass 0.407 electron masses
majority at k=0: Delta1 -1.00 to 3.00 eV, Delta5 -2.60 to 0.60 eV
minority at k=0: Delta1 1.00 to 5.00 eV, Delta5 -0.60 to 2.60 eV
open channels for k up to 0.3/spacing: majority 4, minority 3
decay constants at k=0, amplitude, per layer and per nm:
  Delta1: 0.9367 per layer, 4.46 1/nm
  Delta5: 2.7257 per layer, 12.98 1/nm
  Delta2': 3.9509 per layer, 18.81 1/nm
  Delta1 without s-z link: 1.7627 per layer, 8.39 1/nm
cosh(kappa) of Delta1: 1.4718
slopes from transmission: P 0.9367, AP 2.7261 per layer
k=0, 6 layers: T maj-maj 2.815e-05, maj-min 2.043e-15
beta: formula 0.6335, complex bands 0.6333 (spacing^2)
powers of k: maj-min 1.995, min-min 3.994
mixing coefficient c 0.2330 (spacing^2)
N*G_AP/G_P: N=80 0.6922, N=160 0.7132
  extrapolated 0.7341, formula 2c/beta 0.7355
zone-averaged transmission of the worked junction:
  maj-maj: 4.4065e-07
  maj-min: 1.2871e-08
  min-min: 8.4317e-10
resistance-area product: P 2578, AP 4.422e+04 ohm um^2
TMR at 4 layers (0.84 nm): 1413 %
TMR at 6 layers (1.26 nm): 1615 %
TMR at 8 layers (1.68 nm): 1830 %
TMR at 10 layers (2.10 nm): 2057 %
TMR at 12 layers (2.52 nm): 2295 %
coarser mesh, 6 layers: TMR 1609 %
control, minority s level lowered by 2.0 eV: TMR 1.4 %
angle 60 deg: mean T 3.3714e-07, angular law 3.3714e-07
neglected effects, TMR with the effect (same-mesh value without it):
  thermal smearing 300 K: 1613 % (1609 %)
  bias 0.2 V: 1624 % (1609 %)
  spin-orbit 0.06 eV: 1614 % (1639 %)
  interface site shift 1.0 eV, 1 in 4: 1640 % (1609 %)
  interface moment reduced to 0.9: 515 % (1609 %)
```
